# Dipolar spectra of two and three equivalent protons in an aligned medium: a numerical check

```python
"""
Result under test: in an aligned medium two equivalent protons give a doublet
of splitting 3|D|; three protons with equal pair couplings D give a 1:2:1
triplet of spacing 3|D|; the scalar couplings J affect neither spectrum.

Hamiltonian divided by h, in Hz, in the rotating frame:
  H = -sum_i shift_i I_iz + sum_{i<j} J_ij I_i.I_j
      + sum_{i<j} D_ij (3 I_iz I_jz - I_i.I_j)
D = -K <P2(cos theta)>,  K = mu0 gamma^2 hbar / (8 pi^2 r^3),
theta = angle between the pair vector and the field, F = total spin.
A line has weight |<b|F_-|a>|^2 and frequency E_b - E_a.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.linalg import expm

PAULI_HALF = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]], complex) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]


def spin_operators(n):
    """Cartesian operators spins[i][axis] of n spins one-half."""
    spins = []
    for i in range(n):
        left, right = np.eye(2**i), np.eye(2**(n - i - 1))
        spins.append([np.kron(np.kron(left, s), right) for s in PAULI_HALF])
    return spins


def dot(a, b):
    return sum(a[k] @ b[k] for k in range(3))


def total_spin(spins):
    return [sum(s[k] for s in spins) for k in range(3)]


def hamiltonian(spins, dipolar, scalar, shifts=None):
    """Explicit pair sums; couplings are listed in the order of combinations."""
    h = np.zeros_like(spins[0][0])
    for (i, j), d, jc in zip(combinations(range(len(spins)), 2), dipolar, scalar):
        scalar_product = dot(spins[i], spins[j])
        h = h + jc * scalar_product
        h = h + d * (3 * spins[i][2] @ spins[j][2] - scalar_product)
    if shifts is not None:
        for s, shift in zip(spins, shifts):
            h = h - shift * s[2]
    return h


def spectrum(h, lowering, min_weight=1e-9):
    """Frequencies and summed weights of all lines, equal frequencies merged."""
    energy, vec = np.linalg.eigh(h)
    weight = np.abs(vec.conj().T @ lowering @ vec)**2
    freq = energy[:, None] - energy[None, :]
    found = sorted((f, w) for f, w in zip(freq.ravel(), weight.ravel())
                   if w > min_weight)
    merged = []
    for f, w in found:
        if merged and abs(f - merged[-1][0]) < 1e-6:
            merged[-1][1] += w
        else:
            merged.append([f, w])
    return np.array(merged)


def signal(h, total, times):
    """Normalized free induction decay on a uniform time grid, by propagation."""
    step = expm(-2j * np.pi * h * (times[1] - times[0]))
    raising = total[0] + 1j * total[1]
    rho = total[0].copy()
    norm = np.trace(raising @ rho)
    out = []
    for _ in times:
        out.append(np.trace(raising @ rho) / norm)
        rho = step @ rho @ step.conj().T
    return np.array(out)


def p2(x):
    return (3 * x**2 - 1) / 2


def text(values, digits=2):
    return ", ".join(f"{v + 0.0:.{digits}f}" for v in np.round(values, digits))


# Chosen model parameters
distance = 2.0e-10
pair_order = -0.02
normal_order = 0.04
J = -12.0
larmor = 400e6

gamma = constants.value("proton gyromag. ratio")
K = constants.mu_0 * gamma**2 * constants.hbar / (8 * np.pi**2 * distance**3)
D = -K * pair_order

two, three = spin_operators(2), spin_operators(3)
F2, F3 = total_spin(two), total_spin(three)
lower2, lower3 = F2[0] - 1j * F2[1], F3[0] - 1j * F3[1]

# Secular part of the full dipolar interaction, for one rigid orientation
theta, phi = 0.4, 0.7
n = [np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi), np.cos(theta)]
along = [sum(n[k] * s[k] for k in range(3)) for s in two]
full_dipolar = K * (dot(two[0], two[1]) - 3 * along[0] @ along[1])
averaged = np.zeros_like(full_dipolar)
for angle in 2 * np.pi * np.arange(8) / 8:
    rot = expm(-1j * angle * F2[2])
    averaged += rot @ full_dipolar @ rot.conj().T / 8
D_rigid = -K * p2(np.cos(theta))
assert np.allclose(averaged, hamiltonian(two, [D_rigid], [0]), atol=1e-7)
field_lines = spectrum(full_dipolar - larmor * F2[2], lower2, min_weight=1e-3)
assert len(field_lines) == 2
rigid_splitting = field_lines[1, 0] - field_lines[0, 0]
assert abs(rigid_splitting - 3 * abs(D_rigid)) < 1.0  # order K^3 / larmor^2; K^2 / larmor shifts cancel

# Three-site hopping of a triangle about its tilted normal
for tilt, start in [(0.3, 0.2), (1.1, 0.9), (1.5, 2.0)]:
    normal = np.array([np.sin(tilt), 0, np.cos(tilt)])
    e1 = np.array([np.cos(tilt), 0, -np.sin(tilt)])
    e2 = np.cross(normal, e1)
    for first, second in combinations(range(3), 2):
        values = []
        for hop in range(3):
            a = start + 2 * np.pi * (np.array([first, second]) + hop) / 3
            corners = [np.cos(x) * e1 + np.sin(x) * e2 for x in a]
            edge = corners[1] - corners[0]
            values.append(p2(edge[2] / np.linalg.norm(edge)))
        assert abs(np.mean(values) + p2(np.cos(tilt)) / 2) < 1e-12
D_triangle = -K * (-normal_order / 2)
assert abs(D_triangle - D) < 1e-9

# Collective form of the dipolar Hamiltonian
for spins, total in [(two, F2), (three, F3)]:
    pairs = len(spins) * (len(spins) - 1) // 2
    explicit = hamiltonian(spins, [D] * pairs, [0] * pairs)
    collective = D / 2 * (3 * total[2] @ total[2] - dot(total, total))
    assert np.allclose(explicit, collective, atol=1e-9)

# Spectra, for several sets of scalar couplings including unequal ones
for jc in [0, J, 250.0]:
    lines2 = spectrum(hamiltonian(two, [D], [jc]), lower2)
    assert np.allclose(lines2[:, 0], [-1.5 * D, 1.5 * D], atol=1e-6)
    assert np.allclose(lines2[:, 1], [2, 2], atol=1e-8)
for jset in [[0, 0, 0], [J, J, J], [-12, 5, 30]]:
    lines3 = spectrum(hamiltonian(three, [D] * 3, jset), lower3)
    assert np.allclose(lines3[:, 0], [-3 * D, 0, 3 * D], atol=1e-6)
    assert np.allclose(lines3[:, 1], [3, 6, 3], atol=1e-8)
lines2 = spectrum(hamiltonian(two, [D], [J]), lower2)
H3 = hamiltonian(three, [D] * 3, [J] * 3)
lines3 = spectrum(H3, lower3)

# Shares of the F = 3/2 quartet and of the two F = 1/2 doublets
quartet = (dot(F3, F3) - 0.75 * np.eye(8)) / 3
quartet_lines = spectrum(H3, quartet @ lower3)
doublet_lines = spectrum(H3, (np.eye(8) - quartet) @ lower3)
assert np.allclose(quartet_lines[:, 1], [3, 4, 3], atol=1e-8)
assert np.allclose(doublet_lines, [[0, 2]], atol=1e-6)

# Time signals by propagation against the closed forms
times = np.arange(201) * 0.25e-3
fid2 = signal(hamiltonian(two, [D], [J]), F2, times)
fid3 = signal(H3, F3, times)
assert np.allclose(fid2, np.cos(3 * np.pi * D * times), atol=1e-8)
assert np.allclose(fid3, (1 + np.cos(6 * np.pi * D * times)) / 2, atol=1e-8)

# Control: unequal shifts make J visible in a pair
delta = 200.0
shifted = {}
for jc in [0.0, J]:
    shifted[jc] = spectrum(
        hamiltonian(two, [D], [jc], [delta / 2, -delta / 2]), lower2)
    root = np.sqrt(delta**2 + (jc - D)**2)
    expected = sorted((a * (jc + 2 * D) + b * root) / 2
                      for a in (-1, 1) for b in (-1, 1))
    assert np.allclose(shifted[jc][:, 0], expected, atol=1e-6)
assert np.max(np.abs(shifted[J][:, 0] - shifted[0.0][:, 0])) > 1
unlike_shift = 1e5
unlike = spectrum(hamiltonian(two, [D], [J],
                              [unlike_shift / 2, -unlike_shift / 2]), lower2)
unlike_splitting = unlike[3, 0] - unlike[2, 0]
assert abs(unlike_splitting - abs(J + 2 * D)) < 1e-5

# Control: unequal dipolar couplings make J visible among three protons
def j_effect(dipolar):
    with_j = signal(hamiltonian(three, dipolar, [J] * 3), F3, times)
    without_j = signal(hamiltonian(three, dipolar, [0] * 3), F3, times)
    return np.max(np.abs(with_j - without_j))


effect_equal = j_effect([D, D, D])
effect_unequal = j_effect([2 * D, D, D])
assert effect_equal < 1e-8 and effect_unequal > 0.01

levels2 = np.linalg.eigvalsh(hamiltonian(two, [D], [0]))
levels3 = np.linalg.eigvalsh(hamiltonian(three, [D] * 3, [0] * 3))

print(f"proton distance r: {distance * 1e10:.1f} angstrom")
print(f"pair order <P2>: {pair_order:.2f}")
print(f"triangle normal order S_n: {normal_order:.2f}")
print(f"scalar coupling J: {J:.1f} Hz")
print(f"rigid dipolar constant K: {K:.1f} Hz")
print(f"residual coupling D, pair: {D:.2f} Hz")
print(f"residual coupling D, triangle: {D_triangle:.2f} Hz")
print(f"rigid pair test, angle theta: {theta:.1f} rad")
print(f"rigid pair test, Larmor frequency: {larmor / 1e6:.0f} MHz")
print(f"rigid pair splitting, full Hamiltonian: {rigid_splitting:.1f} Hz")
print(f"rigid pair 3|D|, secular: {3 * abs(D_rigid):.1f} Hz")
print("two spins, dipolar levels (Hz):", text(levels2))
print("two spins, line positions (Hz):", text(lines2[:, 0]))
print("two spins, line weights:", text(lines2[:, 1]))
print(f"two spins, splitting: {lines2[1, 0] - lines2[0, 0]:.2f} Hz")
print(f"two spins, splitting / D: {(lines2[1, 0] - lines2[0, 0]) / D:.4f}")
print("three spins, dipolar levels (Hz):", text(levels3))
print("three spins, line positions (Hz):", text(lines3[:, 0]))
print("three spins, line weights:", text(lines3[:, 1]))
print(f"three spins, spacing: {lines3[1, 0] - lines3[0, 0]:.2f} Hz")
print("three spins, quartet weights:", text(quartet_lines[:, 1]))
print("three spins, doublets' central weight:", text(doublet_lines[:, 1]))
print(f"unlike pair, shift difference: {unlike_shift / 1e3:.0f} kHz")
print(f"unlike pair, splitting: {unlike_splitting:.2f} Hz")
print(f"shifted pair, shift difference: {delta:.0f} Hz")
print("shifted pair, lines with J = 0 (Hz):", text(shifted[0.0][:, 0]))
print("shifted pair, weights with J = 0:", text(shifted[0.0][:, 1], 3))
print("shifted pair, lines with chosen J (Hz):", text(shifted[J][:, 0]))
print("shifted pair, weights with chosen J:", text(shifted[J][:, 1], 3))
print(f"signal time window: {times[-1] * 1e3:.0f} ms")
print(f"largest J effect on sampled signal, D,D,D: {effect_equal:.1e}")
print(f"largest J effect on sampled signal, 2D,D,D: {effect_unequal:.3f}")
print("all tests passed")
```

Running it gives:

```
proton distance r: 2.0 angstrom
pair order <P2>: -0.02
triangle normal order S_n: 0.04
scalar coupling J: -12.0 Hz
rigid dipolar constant K: 15015.0 Hz
residual coupling D, pair: 300.30 Hz
residual coupling D, triangle: 300.30 Hz
rigid pair test, angle theta: 0.4 rad
rigid pair test, Larmor frequency: 400 MHz
rigid pair splitting, full Hamiltonian: 34798.7 Hz
rigid pair 3|D|, secular: 34798.7 Hz
two spins, dipolar levels (Hz): -300.30, 0.00, 150.15, 150.15
two spins, line positions (Hz): -450.45, 450.45
two spins, line weights: 2.00, 2.00
two spins, splitting: 900.90 Hz
two spins, splitting / D: 3.0000
three spins, dipolar levels (Hz): -450.45, -450.45, 0.00, 0.00, 0.00, 0.00, 450.45, 450.45
three spins, line positions (Hz): -900.90, 0.00, 900.90
three spins, line weights: 3.00, 6.00, 3.00
three spins, spacing: 900.90 Hz
three spins, quartet weights: 3.00, 4.00, 3.00
three spins, doublets' central weight: 2.00
unlike pair, shift difference: 100 kHz
unlike pair, splitting: 588.60 Hz
shifted pair, shift difference: 200 Hz
shifted pair, lines with J = 0 (Hz): -480.70, -119.90, 119.90, 480.70
shifted pair, weights with J = 0: 1.832, 0.168, 0.168, 1.832
shifted pair, lines with chosen J (Hz): -479.73, -108.87, 108.87, 479.73
shifted pair, weights with chosen J: 1.842, 0.158, 0.158, 1.842
signal time window: 50 ms
largest J effect on sampled signal, D,D,D: 1.7e-14
largest J effect on sampled signal, 2D,D,D: 0.442
all tests passed
```
